**Ground-state overlap of two displaced, distorted and rotated harmonic modes**

The program tests \(\langle0'|0\rangle=2(a_1a_2b_1b_2)^{1/4}D^{-1/2}e^{-N/(2D)}\), where \(a_i\) and \(b_i\) are the initial and final angular frequencies divided by \(\hbar\), and \(D\) and \(N\) are polynomials in these, the rotation and the displacement. It asserts the algebra symbolically, and compares the formula with two-dimensional quadrature for 20 random pairs of wells and with one diagonalization of the final Hamiltonian in the initial oscillator basis. One-dimensional integrals confirm the product form at zero rotation, for equal initial or equal final frequencies, and for a quarter turn. The small-angle slope is compared with differences of quadratures. For the model oxide trap the squared overlap is \(3.5\times10^{-13}\) at 20° and \(4.7\times10^{-14}\) without rotation, at the same displacement. The thermally weighted projection on the final ground state is about 130 times the zero-temperature value at 300 K and about 1500 times at 400 K. A 5 eV Morse well in the first initial mode changes the squared overlap by a factor of 3.0 or 0.34, depending on whether it softens or stiffens towards the final minimum.

## Program and output

```python
# Result under test: overlap of the vibrational ground states of two
# two-mode harmonic wells that differ by displacement, frequencies and rotation:
#   <0'|0> = 2 (a1 a2 b1 b2)^(1/4) / sqrt(D) * exp(-N / (2 D))
# a_i, b_i : initial and final angular frequencies divided by hbar
# final coordinates Q' = J (Q - shift), J = [[c, s], [-s, c]]
# shift    : final minimum in the mass-weighted initial normal coordinates
# D, N     : polynomials returned by det_and_form below
# Without rotation the overlap must be a product of one-mode overlaps.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh


def det_and_form(a, b, c, s, d):
    D = (a[0] + b[0])*(a[1] + b[1]) + s**2*(a[0] - a[1])*(b[0] - b[1])
    N = ((a[0]*b[0]*b[1] + a[0]*a[1]*(b[0]*c**2 + b[1]*s**2))*d[0]**2
         + (a[1]*b[0]*b[1] + a[0]*a[1]*(b[0]*s**2 + b[1]*c**2))*d[1]**2
         + 2*a[0]*a[1]*c*s*(b[0] - b[1])*d[0]*d[1])
    return D, N


def closed_parts(a, b, theta, d):
    D, N = det_and_form(a, b, np.cos(theta), np.sin(theta), d)
    return 2*(a[0]*a[1]*b[0]*b[1])**0.25/np.sqrt(D), N/(2*D)


def closed_overlap(a, b, theta, d):
    prefactor, exponent = closed_parts(a, b, theta, d)
    return prefactor*np.exp(-exponent)


def one_mode(a, b, d):
    return np.sqrt(2*np.sqrt(a*b)/(a + b))*np.exp(-a*b*d**2/(2*(a + b)))


def rotation(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, s], [-s, c]])


# Dimensionless grid q_i = sqrt(basis frequency / hbar) * coordinate
q = np.linspace(-20.0, 20.0, 501)
dq = q[1] - q[0]


def hermite_functions(nmax):
    h = np.zeros((nmax + 1, q.size))
    h[0] = np.pi**-0.25*np.exp(-q**2/2)
    if nmax > 0:
        h[1] = np.sqrt(2.0)*q*h[0]
    for n in range(1, nmax):
        h[n + 1] = np.sqrt(2/(n + 1))*q*h[n] - np.sqrt(n/(n + 1))*h[n - 1]
    return h


def other_ground_state(basis, other, rot, d):
    # ground state of the other well on the grid, normalized in dq1 dq2
    x = q[:, None]/np.sqrt(basis[0]) - d[0]
    y = q[None, :]/np.sqrt(basis[1]) - d[1]
    u = rot[0, 0]*x + rot[0, 1]*y
    v = rot[1, 0]*x + rot[1, 1]*y
    norm = (other[0]*other[1]/(basis[0]*basis[1]))**0.25/np.sqrt(np.pi)
    return norm*np.exp(-(other[0]*u**2 + other[1]*v**2)/2)


def overlap_table(basis, other, rot, d, nmax):
    h = hermite_functions(nmax)
    return h @ other_ground_state(basis, other, rot, d) @ h.T*dq**2


def grid_overlap(a, b, theta, d):
    return overlap_table(a, b, rotation(theta), d, 0)[0, 0]


def one_mode_integral(a, b, d):
    x = q/np.sqrt(a)
    f = (a/np.pi)**0.25*np.exp(-a*x**2/2)
    g = (b/np.pi)**0.25*np.exp(-b*(x - d)**2/2)
    return np.sum(f*g)*(x[1] - x[0])


# Symbolic test: completed square in matrix form against D and N
a1, a2, b1, b2 = sp.symbols("a1 a2 b1 b2", positive=True)
cs, sn, d1, d2 = sp.symbols("c s d1 d2", real=True)
Jsym = sp.Matrix([[cs, sn], [-sn, cs]])
Bsym = Jsym.T*sp.diag(b1, b2)*Jsym
Asym = sp.diag(a1, a2) + Bsym
adjugate = sp.Matrix([[Asym[1, 1], -Asym[0, 1]], [-Asym[1, 0], Asym[0, 0]]])
detA = Asym[0, 0]*Asym[1, 1] - Asym[0, 1]*Asym[1, 0]
dsym = sp.Matrix([d1, d2])
Dsym, Nsym = det_and_form((a1, a2), (b1, b2), cs, sn, (d1, d2))
form = (dsym.T*(Bsym*detA - Bsym*adjugate*Bsym)*dsym)[0, 0]
unit_circle = sn**2 + cs**2 - 1
for difference in (detA - Dsym, form - Nsym):
    remainder = sp.rem(sp.expand(difference), unit_circle, sn)
    assert sp.expand(remainder) == 0

# Quadrature test on random wells
rng = np.random.default_rng(4)
worst_quadrature = 0.0
for _ in range(20):
    ta, tb = rng.uniform(0.5, 3.0, 2), rng.uniform(0.5, 3.0, 2)
    tt, td = rng.uniform(-np.pi, np.pi), rng.uniform(-1.5, 1.5, 2)
    ratio = closed_overlap(ta, tb, tt, td)/grid_overlap(ta, tb, tt, td)
    worst_quadrature = max(worst_quadrature, abs(ratio - 1))
assert worst_quadrature < 1e-9


# Diagonalization test: final Hamiltonian in the initial oscillator basis
def ladder_matrices(w, n):
    low = np.diag(np.sqrt(np.arange(1, n + 2)), 1)
    x = (low + low.T)/np.sqrt(2*w)
    k = low.T - low
    return x[:n, :n], (x @ x)[:n, :n], (-w/2*k @ k)[:n, :n]


ta, tb = np.array([1.0, 1.7]), np.array([1.3, 2.4])
tt, td, nb = 0.6, np.array([1.1, -0.7]), 26
W = rotation(tt).T @ np.diag(tb**2) @ rotation(tt)
one = np.eye(nb)
x1, xx1, pp1 = ladder_matrices(ta[0], nb)
x2, xx2, pp2 = ladder_matrices(ta[1], nb)
h1 = pp1/2 + W[0, 0]/2*(xx1 - 2*td[0]*x1 + td[0]**2*one)
h2 = pp2/2 + W[1, 1]/2*(xx2 - 2*td[1]*x2 + td[1]**2*one)
H = (np.kron(h1, one) + np.kron(one, h2)
     + W[0, 1]*np.kron(x1 - td[0]*one, x2 - td[1]*one))
energy, vector = eigh(H, subset_by_index=[0, 0])
assert abs(energy[0] - tb.sum()/2) < 1e-6
diagonalization_error = abs(abs(vector[0, 0]) - closed_overlap(ta, tb, tt, td))
assert diagonalization_error < 1e-6

# Product cases against one-dimensional integrals
def product_integral(a, b, d):
    return one_mode_integral(a[0], b[0], d[0])*one_mode_integral(a[1], b[1], d[1])


assert np.isclose(closed_overlap(ta, tb, 0.0, td),
                  product_integral(ta, tb, td), rtol=1e-9)
for i in range(2):
    assert np.isclose(one_mode(ta[i], tb[i], td[i]),
                      one_mode_integral(ta[i], tb[i], td[i]), rtol=1e-9)
equal = np.array([1.9, 1.9])
assert np.isclose(closed_overlap(ta, equal, tt, td),
                  product_integral(ta, equal, td), rtol=1e-9)
assert np.isclose(closed_overlap(equal, tb, tt, td),
                  product_integral(equal, tb, rotation(tt) @ td), rtol=1e-9)
assert np.isclose(closed_overlap(ta, tb, np.pi/2, td),
                  product_integral(ta, tb[::-1], td), rtol=1e-9)
assert abs(closed_overlap(ta, tb, tt, td)/product_integral(ta, tb, td) - 1) > 1e-3

# Worked example: round parameters in the rough regime of SiO2 traps
unit = const.hbar**2/const.atomic_mass/const.e*1e18      # eV amu nm^2
E_i = np.array([0.040, 0.070])                           # eV
E_f = np.array([0.050, 0.090])                           # eV
shift = np.array([0.20, 0.10])                           # amu^0.5 nm
theta = np.radians(20.0)
a, b, J = E_i/unit, E_f/unit, rotation(theta)
D, N = det_and_form(a, b, np.cos(theta), np.sin(theta), shift)
prefactor, exponent = closed_parts(a, b, theta, shift)
overlap = closed_overlap(a, b, theta, shift)
unrotated = closed_overlap(a, b, 0.0, shift)
reversed_turn = closed_overlap(a, b, -theta, shift)
pre0, exp0 = closed_parts(a, b, 0.0, shift)
modes = [one_mode(a[i], b[i], shift[i]) for i in range(2)]
for angle, value in ((theta, overlap), (0.0, unrotated), (-theta, reversed_turn)):
    assert np.isclose(value, grid_overlap(a, b, angle, shift), rtol=1e-8)
assert overlap > unrotated > reversed_turn


def final_relaxation(angle):
    return np.sum((E_f*(rotation(angle) @ shift))**2)/(2*unit)


initial_relaxation = np.sum((E_i*shift)**2)/(2*unit)

# Slope of the logarithm at zero rotation, against quadrature differences
slope = (a[0]*a[1]*(b[1] - b[0])*shift[0]*shift[1]
         / ((a[0] + b[0])*(a[1] + b[1])))
step = 1e-3
numeric_slope = np.log(grid_overlap(a, b, step, shift)
                       / grid_overlap(a, b, -step, shift))/(2*step)
assert np.isclose(slope, numeric_slope, rtol=1e-4)

# Excited final levels: complete distribution from the initial ground state
nmax = 100
final_table = overlap_table(b, a, J.T, -J @ shift, nmax)**2
assert np.isclose(final_table[0, 0], overlap**2, rtol=1e-7)
assert abs(final_table.sum() - 1) < 1e-6
n = np.arange(nmax + 1)
quanta_energy = n[:, None]*E_f[0] + n[None, :]*E_f[1]
mean_energy = np.sum(final_table*quanta_energy)
W_E = J.T @ np.diag(E_f**2) @ J
expected_energy = (final_relaxation(theta) + E_i.sum()/4
                   + np.sum(np.diag(W_E)/(4*E_i)) - E_f.sum()/2)
assert np.isclose(mean_energy, expected_energy, rtol=1e-5)
peak = np.unravel_index(np.argmax(final_table), final_table.shape)

# Temperature: thermally weighted projection on the final ground state
initial_table = overlap_table(a, b, J, shift, nmax)**2
B = J.T @ np.diag(b) @ J


def thermal_projection(T):
    x = E_i*const.e/(const.k*T)
    p1 = (1 - np.exp(-x[0]))*np.exp(-n*x[0])
    p2 = (1 - np.exp(-x[1]))*np.exp(-n*x[1])
    total = p1 @ initial_table @ p2
    # independent phase-space Gaussian value of the same projection
    coth = 1/np.tanh(x/2)
    Vx = (np.diag(coth/a) + np.linalg.inv(B))/2
    Vp = (np.diag(coth*a) + B)/2
    gauss = (np.exp(-shift @ np.linalg.solve(Vx, shift)/2)
             / np.sqrt(np.linalg.det(Vx)*np.linalg.det(Vp)))
    assert np.isclose(total, gauss, rtol=1e-6)
    return p1[0]*p2[0], total


thermal = {T: thermal_projection(T) for T in (300, 400)}

# Anharmonicity: initial mode 1 becomes a Morse well of the same curvature
def morse_log(x, lam):
    r = x/np.sqrt(lam)
    return -(lam - 0.5)*r - lam*np.expm1(-r)


def morse_overlap(depth, side):
    f = np.exp(morse_log(side*q, 2*depth/E_i[0]))
    f /= np.sqrt(np.sum(f**2)*dq)
    g = other_ground_state(a, b, J, shift)
    return f @ g @ hermite_functions(0)[0]*dq**2


depth = 5.0                                               # eV
lam = 2*depth/E_i[0]
xs = np.linspace(-5, 8, 2601)
d_log = np.gradient(morse_log(xs, lam), xs)
local_energy = (-(np.gradient(d_log, xs) + d_log**2)/2
                + lam/2*(1 - np.exp(-xs/np.sqrt(lam)))**2)[5:-5]
assert np.max(np.abs(local_energy - (0.5 - 1/(8*lam)))) < 1e-3
assert np.isclose(morse_overlap(2e6, 1), overlap, rtol=1e-2)
soft, hard = morse_overlap(depth, 1), morse_overlap(depth, -1)
assert soft > overlap > hard

print(f"initial phonon energies: {E_i[0]*1e3:.0f}, {E_i[1]*1e3:.0f} meV")
print(f"final phonon energies: {E_f[0]*1e3:.0f}, {E_f[1]*1e3:.0f} meV")
print(f"displacement: {shift[0]:.2f}, {shift[1]:.2f} amu^0.5 nm")
print(f"rotation angle: {np.degrees(theta):.1f} deg")
print(f"direction of displacement: {np.degrees(np.arctan2(*shift[::-1])):.2f} deg")
print(f"hbar^2: {unit:.5e} eV amu nm^2")
print(f"a1, a2: {a[0]:.2f}, {a[1]:.2f} 1/(amu nm^2)")
print(f"b1, b2: {b[0]:.2f}, {b[1]:.2f} 1/(amu nm^2)")
print(f"D: {D:.5e} 1/(amu nm^2)^2")
print(f"N: {N:.5e} 1/(amu nm^2)^2")
print(f"prefactor with rotation: {prefactor:.6f} (no unit)")
print(f"exponent N/(2D) with rotation: {exponent:.4f} (no unit)")
print(f"overlap with rotation: {overlap:.4e} (no unit)")
print(f"squared overlap with rotation: {overlap**2:.4e} (no unit)")
print(f"prefactor without rotation: {pre0:.6f} (no unit)")
print(f"exponent without rotation: {exp0:.4f} (no unit)")
print(f"one-mode overlap, mode 1: {modes[0]:.4e} (no unit)")
print(f"one-mode overlap, mode 2: {modes[1]:.4e} (no unit)")
print(f"product of one-mode overlaps: {modes[0]*modes[1]:.4e} (no unit)")
print(f"overlap formula at zero angle: {unrotated:.4e} (no unit)")
print(f"squared overlap at zero angle: {unrotated**2:.4e} (no unit)")
print(f"squared overlap, reversed angle: {reversed_turn**2:.4e} (no unit)")
print(f"squared ratio, rotated/unrotated: {(overlap/unrotated)**2:.3f}")
print(f"squared ratio, reversed/unrotated: {(reversed_turn/unrotated)**2:.4f}")
print(f"slope of ln overlap at zero angle: {slope:.4f} per rad")
print(f"relaxation energy, initial well: {initial_relaxation:.4f} eV")
print(f"relaxation energy, final well: {final_relaxation(theta):.4f} eV")
print(f"same, zero angle: {final_relaxation(0.0):.4f} eV")
print(f"same, reversed angle: {final_relaxation(-theta):.4f} eV")
print(f"zero-point energy change: {(E_f.sum() - E_i.sum())/2*1e3:.1f} meV")
print(f"sum of Franck-Condon factors: {final_table.sum():.8f}")
print(f"largest Franck-Condon factor: {final_table[peak]:.4f}")
print(f"its final quanta: {peak[0]}, {peak[1]}")
print(f"its energy above final ground level: {quanta_energy[peak]:.3f} eV")
print(f"mean final vibrational energy: {mean_energy:.4f} eV")
for T, (p0, total) in thermal.items():
    print(f"initial ground-state population at {T} K: {p0:.4f}")
    print(f"thermal projection at {T} K: {total:.4e} (no unit)")
    print(f"ratio to zero temperature at {T} K: {total/overlap**2:.2f}")
print(f"Morse depth of initial mode 1: {depth:.1f} eV")
print(f"squared overlap, softening Morse: {soft**2:.4e} (no unit)")
print(f"ratio to harmonic, softening: {(soft/overlap)**2:.2f}")
print(f"squared overlap, stiffening Morse: {hard**2:.4e} (no unit)")
print(f"ratio to harmonic, stiffening: {(hard/overlap)**2:.3e}")
print(f"largest quadrature deviation: {worst_quadrature:.1e} (relative)")
print(f"diagonalization deviation: {diagonalization_error:.1e} (absolute)")
print("all tests passed")
```

Printed output:

```
initial phonon energies: 40, 70 meV
final phonon energies: 50, 90 meV
displacement: 0.20, 0.10 amu^0.5 nm
rotation angle: 20.0 deg
direction of displacement: 26.57 deg
hbar^2: 4.18016e-05 eV amu nm^2
a1, a2: 956.90, 1674.58 1/(amu nm^2)
b1, b2: 1196.13, 2153.03 1/(amu nm^2)
D: 8.32128e+06 1/(amu nm^2)^2
N: 2.38534e+08 1/(amu nm^2)^2
prefactor with rotation: 0.988177 (no unit)
exponent N/(2D) with rotation: 14.3328 (no unit)
overlap with rotation: 5.8911e-07 (no unit)
squared overlap with rotation: 3.4706e-13 (no unit)
prefactor without rotation: 0.992982 (no unit)
exponent without rotation: 15.3420 (no unit)
one-mode overlap, mode 1: 2.4051e-05 (no unit)
one-mode overlap, mode 2: 8.9716e-03 (no unit)
product of one-mode overlaps: 2.1578e-07 (no unit)
overlap formula at zero angle: 2.1578e-07 (no unit)
squared overlap at zero angle: 4.6559e-14 (no unit)
squared overlap, reversed angle: 3.0395e-15 (no unit)
squared ratio, rotated/unrotated: 7.454
squared ratio, reversed/unrotated: 0.0653
slope of ln overlap at zero angle: 3.7213 per rad
relaxation energy, initial well: 1.3516 eV
relaxation energy, final well: 1.5389 eV
same, zero angle: 2.1650 eV
same, reversed angle: 3.2612 eV
zero-point energy change: 15.0 meV
sum of Franck-Condon factors: 1.00000000
largest Franck-Condon factor: 0.0366
its final quanta: 30, 0
its energy above final ground level: 1.500 eV
mean final vibrational energy: 1.5427 eV
initial ground-state population at 300 K: 0.7347
thermal projection at 300 K: 4.4890e-11 (no unit)
ratio to zero temperature at 300 K: 129.35
initial ground-state population at 400 K: 0.5965
thermal projection at 400 K: 5.0853e-10 (no unit)
ratio to zero temperature at 400 K: 1465.26
Morse depth of initial mode 1: 5.0 eV
squared overlap, softening Morse: 1.0572e-12 (no unit)
ratio to harmonic, softening: 3.05
squared overlap, stiffening Morse: 1.1823e-13 (no unit)
ratio to harmonic, stiffening: 3.407e-01
largest quadrature deviation: 4.3e-14 (relative)
diagonalization deviation: 2.0e-15 (absolute)
all tests passed
```
